# Kinetic surface energy of jellium from phase shifts

## Statement

**Conventions.** Hartree atomic units are used ($\hbar=m_e=e=1$; lengths in bohr, energies in hartree). A uniform positive background fills $x<0$. Its density is $\bar n=k_F^3/(3\pi^2)$, where $k_F$ is the bulk Fermi wavevector. The electrons occupy one-electron orbitals in an effective potential $v_{\rm eff}(x)$, and

$$v(x)=v_{\rm eff}(x)-v_{\rm eff}(-\infty).$$

For $0<k\le k_F$ let $\psi_k$ be the solution of

$$\psi_k''=(2v-k^2)\psi_k \tag{1}$$

that decays for $x\to+\infty$, normalised so that $\psi_k\to\sin[kx-\gamma(k)]$ deep in the metal. This defines the phase shift $\gamma(k)$.

**Premises.**

1. $v$ is bounded. It tends to zero exponentially for $x\to-\infty$ and to a constant above $k_F^2/2$ for $x\to+\infty$.
2. $\gamma$ is twice continuously differentiable on $[0,k_F]$, with $\gamma(0)=0$. Motion along $x$ has no bound state at or below zero energy, in the half-space or in a thick slab.
3. The metal is neutral.

**Definition.** A slab has its background in $-L<x<0$. Its potential equals $v(x)$ for $x>-L/2$ and is mirror symmetric about $x=-L/2$. All orbitals with energy up to $k_F^2/2$ hold two electrons. With $N_L$ electrons, kinetic energy $T_L$ and area $A$, the kinetic surface energy is

$$\sigma_s=\lim_{L\to\infty}\frac12\left(\frac{T_L}{A}-\bar t\,L\right),\qquad \bar t=\frac{k_F^5}{10\pi^2}, \tag{2}$$

where $\bar t$ is the kinetic energy density of the uniform gas. Neutrality means $N_L/A-\bar nL\to0$.

**Results.** Neutrality fixes a weighted mean of the phase shift,

$$\int_0^{k_F}k\,\gamma(k)\,dk=\frac{\pi k_F^2}{8}, \tag{3}$$

and the kinetic surface energy is

$$\boxed{\;\sigma_s=\frac1{2\pi^2}\int_0^{k_F}k(k_F^2-k^2)\left[\frac\pi4-\gamma(k)\right]dk-\int_{-\infty}^{\infty}v(x)\,n(x)\,dx\;} \tag{4}$$

with $n(x)$ the electron density of the half-space. If $v=Vf(x)$ with a fixed profile $f$, the density can be eliminated:

$$\sigma_s=\frac1{2\pi^2}\int_0^{k_F}k(k_F^2-k^2)\left[\frac\pi4-\gamma+V\frac{\partial\gamma}{\partial V}\right]dk. \tag{5}$$

For an infinitely high barrier placed so that the metal is neutral,

$$\sigma_s=\frac{k_F^4}{160\pi}. \tag{6}$$

## Proof

### 1. Levels of the slab

Each slab orbital is even or odd about $x=-L/2$. Near that plane it is proportional to $\sin(kx-\gamma)$, up to corrections exponentially small in $L$, which drop out of the limit. An odd orbital has a vanishing sine there, and an even one a vanishing cosine. In both cases $kL/2+\gamma$ is a multiple of $\pi/2$:

$$k_nL+2\gamma(k_n)=n\pi,\qquad n=1,2,\dots \tag{7}$$

For large $L$ the left side increases with $k$, because $L+2\gamma'>0$, and it starts from zero. Each $n\ge1$ therefore gives one level. The value $n=0$ would require $k=0$, which premise 2 excludes.

### 2. Motion parallel to the surface

For a given $k$, the wavevectors $q$ parallel to the surface fill a disc of radius $\sqrt{k_F^2-k^2}$. With both spins, the number of states per area in $dq$ is $q\,dq/\pi$. A level $k$ thus contributes per area

$$g_N(k)=\int_0^{\sqrt{k_F^2-k^2}}\frac{q\,dq}{\pi}=\frac{k_F^2-k^2}{2\pi}$$

electrons and the one-electron energy

$$g_E(k)=\int_0^{\sqrt{k_F^2-k^2}}\frac{k^2+q^2}{2}\,\frac{q\,dq}{\pi}
=\frac{(k_F^2-k^2)(k_F^2+k^2)}{8\pi}=\frac{k_F^4-k^4}{8\pi}.$$

### 3. From the sum to integrals

Let $g$ be either function, and let $\nu(k)=[kL+2\gamma(k)]/\pi$ be the continuous level index. As a function of $\nu$, $g$ has slope of order $1/L$ and second derivative of order $1/L^2$. It vanishes at $k_F$ and is continued by zero.

The trapezoidal rule with unit steps has an error of order $1/L^2$ on each of the order $L$ smooth intervals. On the interval that contains the kink at $k_F$ the error is of order $1/L$. The total error is therefore of order $1/L$. Since the sum starts at $n=1$, the trapezoidal end term $g(0)/2$ has to be subtracted:

$$\sum_{n\ge1}g(k_n)=\int_0^{k_F}g(k)\,\frac{L+2\gamma'(k)}{\pi}\,dk-\frac{g(0)}2+O(1/L).$$

Integration by parts, with $g(k_F)=0$ and $\gamma(0)=0$, gives

$$\sum_{n\ge1}g(k_n)=\frac L\pi\int_0^{k_F}g\,dk-\frac2\pi\int_0^{k_F}g'\gamma\,dk-\frac{g(0)}2+O(1/L). \tag{8}$$

### 4. Neutrality

Insert $g_N$, for which $g_N'=-k/\pi$. The first term of (8) is $k_F^3L/(3\pi^2)=\bar nL$. Neutrality requires the remainder to vanish:

$$\frac{2}{\pi^2}\int_0^{k_F}k\gamma\,dk-\frac{k_F^2}{4\pi}=0.$$

This is (3). Since $\int_0^{k_F}k\,dk=k_F^2/2$, it can also be written as

$$\int_0^{k_F}k\left(\gamma-\frac\pi4\right)dk=0. \tag{9}$$

### 5. Sum of one-electron energies

Insert $g_E$, for which $g_E'=-k^3/(2\pi)$. The first term of (8) is $k_F^5L/(10\pi^2)=\bar tL$. Half of the remainder belongs to each surface:

$$\sigma_E=\frac{1}{2\pi^2}\int_0^{k_F}k^3\gamma\,dk-\frac{k_F^4}{32\pi}
=\frac1{2\pi^2}\int_0^{k_F}k^3\left(\gamma-\frac\pi4\right)dk. \tag{10}$$

The second form uses $\int_0^{k_F}k^3dk=k_F^4/4$. Subtracting $k_F^2/(2\pi^2)$ times the vanishing integral (9) gives

$$\sigma_E=\frac1{2\pi^2}\int_0^{k_F}k(k_F^2-k^2)\left(\frac\pi4-\gamma\right)dk. \tag{11}$$

### 6. Removal of the potential energy

The sum of one-electron energies, counted from $v_{\rm eff}(-\infty)$, is the kinetic energy plus the integral of potential times density. In a thick slab this integral has two equal parts, one per surface. Hence

$$\sigma_s=\sigma_E-\int_{-\infty}^{\infty}v\,n\,dx,$$

which with (11) is (4).

The density follows from the normalisation. Over the whole slab, $\psi_k^2$ integrates to $L/2+O(1)$, so a normalised orbital has the square $(2/L)\psi_k^2$ to leading order. Multiplying by $g_N$ and by the level density $L/\pi$ gives

$$n(x)=\frac1{\pi^2}\int_0^{k_F}(k_F^2-k^2)\,\psi_k(x)^2\,dk. \tag{12}$$

Deep in the metal the mean of $\psi_k^2$ is $1/2$, and (12) returns $\bar n$. The integral of $vn$ converges, because $v$ decays exponentially into the metal and the orbitals decay exponentially into the vacuum.

### 7. Elimination of the density

Let $v=Vf(x)$, and let $\chi=\partial\psi_k/\partial V$ at fixed $k$ and fixed $f$. Differentiating (1) gives $\chi''=(2Vf-k^2)\chi+2f\psi_k$, so that

$$\frac{d}{dx}\left(\psi_k\chi'-\chi\psi_k'\right)=2f\psi_k^2.$$

The bracket vanishes for $x\to+\infty$. Deep in the metal $\chi=-(\partial\gamma/\partial V)\cos(kx-\gamma)$, and the bracket equals $k\,\partial\gamma/\partial V$. Integration over all $x$ gives

$$\int_{-\infty}^{\infty}f\,\psi_k^2\,dx=-\frac k2\,\frac{\partial\gamma}{\partial V}. \tag{13}$$

With (12) the potential term becomes

$$\int_{-\infty}^{\infty}v\,n\,dx=-\frac{1}{2\pi^2}\int_0^{k_F}k(k_F^2-k^2)\,V\frac{\partial\gamma}{\partial V}\,dk, \tag{14}$$

and (4) turns into (5). The derivative is taken with the profile held in place. Condition (3) is imposed at the actual value of $V$.

### 8. Infinite barrier

Take a square step of height $V$ at $x=b$, and set $\kappa=\sqrt{2V-k^2}$. Matching the logarithmic derivative to that of $e^{-\kappa x}$ at $x=b$ gives

$$\gamma=kb+\arctan\frac k\kappa,\qquad V\frac{\partial\gamma}{\partial V}=-\frac{k}{2\kappa}.$$

For $V\to\infty$ the derivative term vanishes uniformly on $[0,k_F]$, and $\gamma\to kb$. Condition (3) then reads $bk_F^3/3=\pi k_F^2/8$, so $b=3\pi/(8k_F)$. Equation (5) becomes

$$\sigma_s=\frac{1}{2\pi^2}\left[\frac\pi4\cdot\frac{k_F^4}{4}-\frac{3\pi}{8k_F}\cdot\frac{2k_F^5}{15}\right]
=\frac{k_F^4}{2\pi}\left(\frac1{16}-\frac1{20}\right)=\frac{k_F^4}{160\pi}.$$

This proves (6).

## Illustration: jellium film at the lithium density parameter

### Model potential

The Lang–Kohn potential is the self-consistent sum of the electrostatic potential and the local-density exchange-correlation potential. Here an assumed smooth step takes its place in a thick metal film:

$$v(x)=\frac{V}{1+e^{-(x-a)/w}}. \tag{15}$$

The film is jellium with the given density parameter $r_s=$ 3.25, which represents lithium. The width parameter is assumed to be $w=$ 1 bohr, and the vacuum level is assumed to lie 3 eV above the Fermi level. The position $a$ follows from neutrality. The result belongs to this model potential; no self-consistency is imposed.

### Its phase shift

Put $u=x-a$, $y=-e^{-u/w}$, $\kappa=\sqrt{2V-k^2}$ and $\psi_k\propto e^{-\kappa u}G(y)$. Equation (1) becomes

$$y(1-y)G''+(1+2\kappa w)(1-y)G'-2Vw^2G=0.$$

This is the hypergeometric equation with parameters $z=(\kappa+ik)w$, $\bar z=(\kappa-ik)w$ and $c=1+2\kappa w$. The solution that decays into the vacuum is $G={}_2F_1(z,\bar z;c;y)$, which tends to 1 as $y\to0$.

For $y\to-\infty$ the connection formula of the hypergeometric function gives $\psi_k\propto Ce^{iku}+\bar Ce^{-iku}$ with

$$C=\frac{\Gamma(c)\,\Gamma(-2ikw)}{\Gamma(\bar z)\,\Gamma(1+\bar z)}
=\frac{i\,\Gamma(c)}{2kw}\,\frac{\bar z\,\Gamma(1-2ikw)}{\Gamma(1+\bar z)^2}.$$

The second form uses $\Gamma(1+\zeta)=\zeta\,\Gamma(\zeta)$ twice. In $\sin(ku-\gamma_0)$ the coefficient of $e^{iku}$ has the argument $-\gamma_0-\pi/2$. Comparison with $\arg C$ fixes $\gamma_0$ up to a multiple of $\pi$, and $\gamma_0(0)=0$ selects the branch. With $\gamma=ka+\gamma_0$,

$$\gamma_0(k)=\arctan\frac k\kappa+{\rm Im}\ln\Gamma(1+2ikw)-2\,{\rm Im}\ln\Gamma(1+z). \tag{16}$$

Since $\partial\kappa/\partial V=1/\kappa$, and with $\Psi$ the digamma function,

$$V\frac{\partial\gamma}{\partial V}=-\frac{k}{2\kappa}-\frac{2Vw}{\kappa}\,{\rm Im}\,\Psi(1+z). \tag{17}$$

Condition (3) places the step at

$$a=\frac{3}{k_F^3}\left[\frac{\pi k_F^2}{8}-\int_0^{k_F}k\,\gamma_0(k)\,dk\right]. \tag{18}$$

The potential (15) is positive everywhere, so it has no state at or below zero energy. The premises of (5) are met.

### Numbers

- **Bulk.** $k_F=(9\pi/4)^{1/3}/r_s=$ 0.591 bohr⁻¹, and the Fermi energy is $k_F^2/2$, or 4.74 eV.
- **Step height.** The Fermi energy and the assumed 3 eV add up to $V=$ 7.74 eV.
- **Position.** Equation (18) gives $a=$ 1.54 bohr.
- **Phase-shift term.** Equation (11) gives $\sigma_E=$ 0.537 J/m².
- **Potential term.** Equation (14) gives $\int vn\,dx=$ 1.14 J/m².

The kinetic surface energy of the model is the difference of the last two values:

$\sigma_s=$ **−0.598 J/m²**.

At the same $k_F$, the infinite barrier (6) gives 0.377 J/m². The two signs differ. By definition (2), the film with the smooth step has less kinetic energy than the same length of uniform gas, while the film with infinite barriers has more.